# Third-order energy and static hyperpolarizability from first-order orbitals: verification in Python

```python
# RESULT UNDER TEST: the third-order energy of a self-consistent system in a
# static field F follows from first-order orbitals alone:
#   E3 = 2 sum_i <p_i|h1|p_i> - 2 sum_ij <p_i|p_j><c_j|h1|c_i>
#        + (1/6) * integral of (third derivative of interaction energy) * n1^3
# c_i: occupied orbitals (two electrons each); p_i: first-order orbitals,
# orthogonal to all c_j; n1: first-order density; h1 = x + change of the
# mean-field potential caused by n1.  E(F) = E0 + E1 F + E2 F^2 + E3 F^3 + ...
# Dipole mu = -E1 if E includes the energy of the centres in the field;
# polarizability alpha = -2 E2, hyperpolarizability beta = -6 E3.
# Model: one-dimensional polar bond, soft-Coulomb centres, Hartree + local
# exchange in a rod of fixed cross-section.  Internal units: atomic units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
FIELD_V_NM = HARTREE_EV / BOHR_NM              # atomic unit of field in V/nm
EPS0 = const.epsilon_0 / const.e * 1e-9        # vacuum permittivity, e/(V nm)

# round model parameters
bond_nm, soft_nm = 0.16, 0.05
charges = np.array([1.5, 2.5])
k_electronic, k_static = 2.0, 2.8              # rough, organosilicate film
polar_order = 0.01                             # net excess of bonds along +x
field_mv_cm, breakdown_mv_cm = 2.0, 6.0        # breakdown: rough
barrier_ev, temperature = 3.0, 378.0           # barrier: rough

soft = soft_nm / BOHR_NM
centres = np.array([-0.5, 0.5]) * bond_nm / BOHR_NM
area = np.pi * soft**2


class Bond:
    """Polar bond on a uniform grid with the sinc-function kinetic energy."""

    def __init__(self, half_length, spacing):
        m = int(round(half_length / spacing))
        self.h = spacing
        self.x = spacing * np.arange(-m, m + 1)
        size = len(self.x)
        self.one = np.eye(size)
        d = np.arange(size)[:, None] - np.arange(size)[None, :]
        safe = np.where(d == 0, 1, d)
        sign = np.where(d % 2 == 0, 1.0, -1.0)
        self.kin = np.where(d == 0, np.pi**2 / 3, 2.0 * sign / safe**2)
        self.kin = self.kin / (2 * spacing**2)
        self.coul = 1 / np.sqrt((d * spacing)**2 + soft**2)
        self.v = -sum(z / np.sqrt((self.x - c)**2 + soft**2)
                      for z, c in zip(charges, centres))

    def density(self, orb):
        return 2 * np.sum(orb**2, axis=1) / self.h

    def v_exchange(self, n):
        return -(3 * n / (np.pi * area))**(1 / 3)

    def energy(self, orb, field):
        """Electronic energy functional for orthonormal orbitals."""
        n = self.density(orb)
        return (2 * np.sum(orb * (self.kin @ orb))
                + self.h * np.sum((self.v + field * self.x) * n)
                + 0.5 * self.h**2 * n @ self.coul @ n
                + self.h * np.sum(0.75 * self.v_exchange(n) * n))

    def ground(self, field, start=None):
        """Self-consistent ground state in a finite field."""
        if start is None:
            start = sum(z * np.exp(-(self.x - c)**2) / np.sqrt(np.pi)
                        for z, c in zip(charges, centres))
        n = start.copy()
        change = 1.0
        for _ in range(1500):
            pot = (self.v + field * self.x + self.h * self.coul @ n
                   + self.v_exchange(n))
            ham = self.kin + np.diag(pot)
            levels, vec = np.linalg.eigh(ham)
            orb = vec[:, :2]
            new = self.density(orb)
            change = np.max(np.abs(new - n))
            if change < 2e-12:
                break
            n = n + 0.3 * (new - n)
        assert change < 2e-12, "self-consistency not reached"
        return {"ham": ham, "levels": levels, "orb": orb, "n": new,
                "energy": self.energy(orb, field)}

    def respond(self, state, screened=True):
        """First-order orbitals, without excited states, and E2, E3."""
        orb, n, h = state["orb"], state["n"], self.h
        occ = orb @ orb.T
        rest = self.one - occ
        greens = []
        for i in range(2):
            shifted = (state["ham"] - state["levels"][i] * self.one
                       + 10.0 * occ)
            greens.append(rest @ np.linalg.solve(shifted, rest))
        chi0 = -(4 / h) * sum(orb[:, i][:, None] * greens[i]
                              * orb[:, i][None, :] for i in range(2))
        vx = self.v_exchange(n)
        if screened:
            kernel = h * self.coul + np.diag(vx / (3 * n))
            third = -2 * vx / (9 * n**2)
        else:
            kernel = np.zeros_like(self.one)
            third = np.zeros_like(n)
        n1 = np.linalg.solve(self.one - chi0 @ kernel, chi0 @ self.x)
        h1 = self.x + kernel @ n1
        first = np.column_stack([-greens[i] @ (h1 * orb[:, i])
                                 for i in range(2)])
        overlap = first.T @ first
        multipliers = orb.T @ (h1[:, None] * orb)
        direct = 2 * np.sum(h1[:, None] * first**2)
        constraint = -2 * np.sum(overlap * multipliers)
        cubic = h * np.sum(third * n1**3) / 6
        return {"first": first, "e2": 0.5 * h * np.sum(self.x * n1),
                "direct": direct, "constraint": constraint, "cubic": cubic,
                "e3": direct + constraint + cubic}


def relative(a, b):
    return abs(a - b) / abs(b)


bond = Bond(12.0, 0.25)
zero = bond.ground(0.0)
resp = bond.respond(zero)
homo, lumo = zero["levels"][1], zero["levels"][2]
assert homo < 0 and lumo > homo

# Taylor coefficients from total energies of separate finite-field runs
step = 0.002
ks = np.arange(1, 5)
plus = [bond.ground(k * step, zero["n"]) for k in ks]
minus = [bond.ground(-k * step, zero["n"]) for k in ks]
e_plus = np.array([s["energy"] for s in plus])
e_minus = np.array([s["energy"] for s in minus])
odd_powers = np.array([[float(k)**p for p in (1, 3, 5, 7)] for k in ks])
even_powers = np.array([[float(k)**p for p in (2, 4, 6, 8)] for k in ks])
e3_finite = np.linalg.solve(odd_powers, (e_plus - e_minus) / 2)[1] / step**3
even_part = (e_plus + e_minus) / 2 - zero["energy"]
e2_finite = np.linalg.solve(even_powers, even_part)[0] / step**2
assert relative(resp["e2"], e2_finite) < 1e-5
# rounding of the energies divided by step^3 limits this comparison
assert relative(resp["e3"], e3_finite) < 1e-4
# leaving out the third derivative of the interaction energy must spoil it
miss = abs(resp["e3"] - resp["cubic"] - e3_finite)
assert miss > 10 * abs(resp["e3"] - e3_finite)

# frozen mean field: the linear Schroedinger case, against eigenvalues
frozen = bond.respond(zero, screened=False)


def frozen_energy(field):
    ham = zero["ham"] + np.diag(field * bond.x)
    return 2 * np.sum(np.linalg.eigvalsh(ham)[:2])


frozen_odd = np.array([(frozen_energy(k * step) - frozen_energy(-k * step)) / 2
                       for k in ks])
e3_frozen_finite = np.linalg.solve(odd_powers, frozen_odd)[1] / step**3
assert relative(frozen["e3"], e3_frozen_finite) < 1e-3


# energy error of orthonormalised first-order orbitals must grow as F^4
def trial_error(k):
    total = 0.0
    for sgn, runs in ((1, plus), (-1, minus)):
        field = sgn * k * step
        trial = np.linalg.qr(zero["orb"] + field * resp["first"])[0]
        total += bond.energy(trial, field) - runs[k - 1]["energy"]
    return total / 2


error_small, error_large = trial_error(2), trial_error(4)
assert error_small > 0 and error_large > 0
error_power = np.log2(error_large / error_small)
assert abs(error_power - 4) < 0.1

# finer grid in a longer box
fine = Bond(15.0, 0.2)
fine_resp = fine.respond(fine.ground(0.0))
grid_change = relative(fine_resp["e3"], resp["e3"])
assert grid_change < 5e-3

# conversion to e, nm, V
mu_au = charges @ centres - bond.h * np.sum(bond.x * zero["n"])
mu = mu_au * BOHR_NM                                       # e nm
to_alpha = HARTREE_EV / FIELD_V_NM**2                      # e nm^2/V
to_beta = HARTREE_EV / FIELD_V_NM**3                       # e nm^3/V^2
alpha = -2 * resp["e2"] * to_alpha
beta = -6 * resp["e3"] * to_beta
number = (k_electronic - 1) * EPS0 / alpha                 # bonds per nm^3
chi2 = polar_order * number * beta / (2 * EPS0)            # nm/V
field = field_mv_cm / 10                                   # V/nm
delta_k = 2 * chi2 * field

# permittivity of the biased film from linear response of biased bonds
biased = {}
for sgn in (1, -1):
    state = bond.ground(sgn * field / FIELD_V_NM, zero["n"])
    biased[sgn] = -2 * bond.respond(state)["e2"] * to_alpha


def k_biased(sgn):
    up, down = (1 + polar_order) / 2, (1 - polar_order) / 2
    return 1 + number / EPS0 * (up * biased[sgn] + down * biased[-sgn])


delta_k_direct = (k_biased(1) - k_biased(-1)) / 2
delta_k_even = (k_biased(1) + k_biased(-1)) / 2 - k_electronic
assert relative(delta_k_direct, delta_k) < 1e-3

# neglected: Lorentz local field, at the same electronic permittivity
number_lorentz = 3 * EPS0 * (k_electronic - 1) / ((k_electronic + 2) * alpha)


def lorentz_polarization(applied):
    p = 0.0
    for _ in range(100):
        local = applied + p / (3 * EPS0)
        p = number_lorentz * (alpha * local + polar_order * beta * local**2 / 2)
    return p


chi2_lorentz = ((lorentz_polarization(field) + lorentz_polarization(-field))
                / (2 * EPS0 * field**2))
lorentz_ratio = chi2_lorentz / chi2
assert relative(lorentz_ratio, ((k_electronic + 2) / 3)**2) < 1e-3

# neglected: mean built-in dipole field, thermal flipping, tunnelling
built_in = 10 * polar_order * number * mu / (3 * EPS0)     # MV/cm
kt_ev = const.k * temperature / const.e
free_order = np.tanh(mu * field / kt_ev)


def decay_rate(s_nm):
    height = max(barrier_ev - field * s_nm, 0.0) * const.e
    return np.sqrt(2 * const.m_e * height) / const.hbar * 1e-9


exit_nm = barrier_ev / field
tunnel_exponent = 2 * quad(decay_rate, 0, exit_nm)[0]

print(f"bond length: {bond_nm:.2f} nm; softening length: {soft_nm:.2f} nm")
print(f"centre charges: {charges[0]:.1f} and {charges[1]:.1f} e")
print(f"rod cross-section: {area * BOHR_NM**2:.5f} nm^2")
print(f"highest occupied level: {homo * HARTREE_EV:.3f} eV")
print(f"gap to next level: {(lumo - homo) * HARTREE_EV:.3f} eV")
print(f"dipole moment: {mu:.5f} e nm")
print(f"E2, first-order orbitals: {resp['e2']:.6f} a.u.")
print(f"E2, finite fields: {e2_finite:.6f} a.u.")
print(f"E3 direct term: {resp['direct']:.5f} a.u.")
print(f"E3 constraint term: {resp['constraint']:.5f} a.u.")
print(f"E3 third-derivative term: {resp['cubic']:.5f} a.u.")
print(f"E3 total, first-order orbitals: {resp['e3']:.5f} a.u.")
print(f"E3, finite fields: {e3_finite:.5f} a.u.")
print(f"finite-field step: {step:.3f} a.u.")
print(f"E3 frozen potential, orbitals: {frozen['e3']:.4f} a.u.")
print(f"E3 frozen potential, eigenvalues: {e3_frozen_finite:.4f} a.u.")
print(f"trial energy error at 2 steps: {error_small:.3e} a.u.")
print(f"trial energy error at 4 steps: {error_large:.3e} a.u.")
print(f"power of F in trial error: {error_power:.3f}")
print(f"relative change of E3, finer grid: {grid_change:.1e}")
print(f"alpha: {alpha:.4e} e nm^2/V")
print(f"beta: {beta:.4e} e nm^3/V^2")
print(f"beta: {-6 * resp['e3']:.4f} a.u.")
print(f"electronic permittivity (rough input): {k_electronic:.1f}")
print(f"bond density: {number:.2f} nm^-3")
print(f"net polar order: {polar_order:.2f}")
print(f"chi2: {chi2 * 1000:.4e} pm/V")
print(f"chi2 if fully ordered: {chi2 * 1000 / polar_order:.4f} pm/V")
print(f"applied field: {field_mv_cm:.1f} MV/cm")
print(f"odd permittivity change, 2 chi2 F: {delta_k:.4e}")
print(f"odd permittivity change, biased bonds: {delta_k_direct:.4e}")
print(f"neglected even permittivity change: {delta_k_even:.4e}")
print(f"neglected Lorentz factor on chi2: {lorentz_ratio:.3f}")
print(f"neglected mean built-in dipole field: {built_in:.3f} MV/cm")
print(f"temperature of use: {temperature:.0f} K")
print(f"polar order if bonds could flip: {free_order:.3f}")
print(f"tunnel barrier (rough input): {barrier_ev:.1f} eV")
print(f"tunnel length: {exit_nm:.1f} nm")
print(f"tunnelling exponent: {tunnel_exponent:.1f}")
print(f"breakdown field (rough input): {breakdown_mv_cm:.1f} MV/cm")
print(f"applied/breakdown field: {field_mv_cm / breakdown_mv_cm:.2f}")
print(f"static permittivity (rough input): {k_static:.1f}")
print(f"non-electronic part left out: {k_static - k_electronic:.1f}")
print("all assertions hold")
```

It prints:

```
bond length: 0.16 nm; softening length: 0.05 nm
centre charges: 1.5 and 2.5 e
rod cross-section: 0.00785 nm^2
highest occupied level: -10.299 eV
gap to next level: 8.236 eV
dipole moment: 0.04841 e nm
E2, first-order orbitals: -9.335865 a.u.
E2, finite fields: -9.335865 a.u.
E3 direct term: 13.55358 a.u.
E3 constraint term: 8.05998 a.u.
E3 third-derivative term: -0.97482 a.u.
E3 total, first-order orbitals: 20.63874 a.u.
E3, finite fields: 20.63878 a.u.
finite-field step: 0.002 a.u.
E3 frozen potential, orbitals: 64.8883 a.u.
E3 frozen potential, eigenvalues: 64.8884 a.u.
trial energy error at 2 steps: 1.404e-07 a.u.
trial energy error at 4 steps: 2.265e-06 a.u.
power of F in trial error: 4.012
relative change of E3, finer grid: 5.5e-04
alpha: 1.9215e-03 e nm^2/V
beta: -2.4782e-05 e nm^3/V^2
beta: -123.8325 a.u.
electronic permittivity (rough input): 2.0
bond density: 28.76 nm^-3
net polar order: 0.01
chi2: -6.4487e-02 pm/V
chi2 if fully ordered: -6.4487 pm/V
applied field: 2.0 MV/cm
odd permittivity change, 2 chi2 F: -2.5795e-05
odd permittivity change, biased bonds: -2.5797e-05
neglected even permittivity change: 4.1765e-05
neglected Lorentz factor on chi2: 1.778
neglected mean built-in dipole field: 0.840 MV/cm
temperature of use: 378 K
polar order if bonds could flip: 0.289
tunnel barrier (rough input): 3.0 eV
tunnel length: 15.0 nm
tunnelling exponent: 177.5
breakdown field (rough input): 6.0 MV/cm
applied/breakdown field: 0.33
static permittivity (rough input): 2.8
non-electronic part left out: 0.8
all assertions hold
```
